## Appendix: Energy-gap law for Dy³⁺ in model LaCl₃ and LaBr₃ hosts

### Problem

An excited 4f level of Dy³⁺ lies above the next lower level by $\Delta E$, measured between the vibrational ground levels of the two electronic states. Two model hosts, labelled LaCl₃ and LaBr₃, differ in phonon energy alone. All parameters below except the temperature are assumed.

| Quantity | LaCl₃ model | LaBr₃ model |
|---|---|---|
| Gap $\Delta E$ (meV) | 180 | 180 |
| Phonon energy $\hbar\omega$ (meV) | 30 | 20 |
| Huang–Rhys factor $S$ | 0.05 | 0.05 |
| Electronic coupling $\lvert V\rvert$ (meV) | 10 | 10 |
| Radiative rate $k_r$ (s⁻¹) | 100 | 100 |

(a) Derive the nonradiative rate for $p=\Delta E/\hbar\omega\gg S$ and evaluate it at $T\to0$.

(b) Find the rate and the radiative yield at 300 K.

(c) Add to the LaCl₃ model a second mode with half the phonon energy and the same $S$. Which mode takes up the gap at $T\to0$?

**Premises.** Both electronic states are nondegenerate and couple linearly to one harmonic mode of unchanged frequency. $V$ does not depend on the lattice coordinate and is treated to lowest order. The initial state is in vibrational equilibrium. Each final line is spread into a rectangle of unit area and width $\hbar\omega$, centred on the line. Radiative and nonradiative decay are the two exits from the level.

### Solution

**(a) Rate at low temperature.** Let $d$ be the shift between the two oscillator minima in units of $\sqrt{\hbar/M\omega}$, with $M$ the mode mass, so that $S=d^2/2$. The squared overlap between $m$ initial and $m+p$ final quanta is

$$F_{m,p}=e^{-S}S^p\,\frac{m!}{(m+p)!}\left[L_m^{(p)}(S)\right]^2 .$$

With $n=1/(e^{\hbar\omega/k_BT}-1)$, the Boltzmann weight of level $m$ is $(1-y)y^m$, where $y=n/(n+1)$. The Hardy–Hille formula sums the weighted overlaps to a modified Bessel function, whose power series gives

$$W_p=e^{-S(2n+1)}S^p(n+1)^p\sum_{j=0}^{\infty}\frac{[S^2n(n+1)]^j}{j!\,(p+j)!}.$$

The rectangle supplies a density $1/\hbar\omega$ at resonance, so Fermi's golden rule reads

$$k=\frac{2\pi|V|^2}{\hbar\,(\hbar\omega)}\,W_p .$$

At $T\to0$, $n=0$ and $W_p=e^{-S}S^p/p!$. Stirling's formula for large $p$, $p!\simeq\sqrt{2\pi p}\,(p/e)^p$, together with $p\,\hbar\omega=\Delta E$, gives

$$k(0)=\frac{|V|^2}{\hbar}\sqrt{\frac{2\pi}{\hbar\omega\,\Delta E}}\;e^{-S}e^{-\gamma p},\qquad \gamma=\ln\frac pS-1 .$$

Since $\gamma$ itself depends on $p$, the local slope at fixed $\hbar\omega$ and $S$ is

$$\frac{d\ln k(0)}{dp}=-\ln\frac pS-\frac1{2p}.$$

For the LaCl₃ model, $p=6$ and $\gamma=$ 3.79. The factors are

- $|V|^2/\hbar=$ 1.52 × 10¹¹ eV s⁻¹
- $\sqrt{2\pi/(\hbar\omega\,\Delta E)}=$ 34.1 eV⁻¹
- $e^{-S}e^{-\gamma p}=$ 1.29 × 10⁻¹⁰

The electronvolts cancel, and $k(0)=$ 666 s⁻¹. For the LaBr₃ model, $p=9$ and $\gamma=$ 4.19, so $k(0)=$ 2.47 × 10⁻⁴ s⁻¹. The rate in the LaBr₃ model is lower by a factor of 2.70 × 10⁶.

Stirling's formula makes these rates larger than those with $p!$ by factors of 1.014 and 1.009, respectively.

**(b) Rate at finite temperature.** Relative to the $j=0$ term, the rest of the series is at most $e^{\varepsilon}-1$, with $\varepsilon=S^2n(n+1)/(p+1)$, because $p!/(p+j)!\le(p+1)^{-j}$. Here $\varepsilon$ is 2.37 × 10⁻⁴ for LaCl₃ and 3.97 × 10⁻⁴ for LaBr₃. Keeping $j=0$ leaves

$$k(T)=k(0)\,(n+1)^p\,e^{-2Sn}.$$

The radiative yield is $\eta=k_r/(k_r+k)$.

| At 300 K | LaCl₃ model | LaBr₃ model |
|---|---|---|
| $n$ | 0.456 | 0.856 |
| $(n+1)^p e^{-2Sn}$ | 9.11 | 240 |
| $k$ (s⁻¹) | 6070 | 0.0593 |
| $\eta$ | 0.01621 | 0.9994 |

The LaBr₃ model has the larger thermal factor but still the smaller rate. Its level decays mainly by radiation, whereas that of the LaCl₃ model decays mainly by multiphonon emission.

**(c) Two modes.** At $T\to0$ each mode contributes a Poisson weight. Energy conservation allows $6-r$ high-energy quanta with $2r$ low-energy quanta, for $r=0,\dots,6$. Relative to $r=0$, the weights are

$$R_r=\frac{6!\,S^r}{(6-r)!\,(2r)!}.$$

The path that uses the high-frequency mode alone carries the fraction $1/\sum_r R_r=$ 0.867 of the resonant weight. The path that uses the low-frequency mode alone has $R_6=$ 2.35 × 10⁻¹⁴. The higher-frequency mode therefore dominates in this model, because it bridges the gap with fewer quanta.